Oxide depth added per decade of tunnelling time

**1. Result**

An electron passes between a two-dimensional channel and a trap at depth x in the gate oxide. If the barrier between them is nearly rectangular, each further factor of ten in tunnelling time adds the depth

Δ = ln10/(2κ), κ = √(2mφ)/ħ.

Here φ is the height of the oxide conduction-band edge above the energy of the tunnelling electron, and m is its effective mass in the oxide. Numerically,

Δ ≈ 0.2247 nm / √[(m/m₀)(φ/1 eV)].

For rough SiO₂ values, φ = 3.2 eV and m = 0.4 m₀, this is 0.20 nm per decade.

A weak oxide field F tilts the barrier. Let F be positive when the barrier falls with depth, and let q be the positive elementary charge. To first order in F, the local value is

Δ(x) ≈ Δ [1 + qFx/(2φ)],

for a trap many decay lengths deep, κx ≫ 1, with φ taken at the interface. Smaller terms of order qF/(κφ) depend on the trap. The law assumes that the electron tunnels at the same energy for every depth, as it does when the trap level is aligned with the channel or is brought into alignment by the lattice. For identical traps that tunnel elastically at their own field-shifted level, the term in x is absent: apart from prefactor changes, Δ keeps its flat-barrier form, with φ the interface barrier above that level.

This correction describes tunnelling alone. Thermal activation can add a larger field effect, treated in section 5.

**2. Leading order: the matrix element**

Put the channel interface at z = 0 and the oxide at z > 0. For a constant barrier and small in-plane momentum, the effective-mass equation is

−(ħ²/2m)ψ″ = −φψ, or ψ″ = κ²ψ.

The channel state must decay into a thick oxide, so ψ(z) = ψ(0)exp(−κz).

Let the trap have a short-range potential U(z−x) and a bound function χ(z−x). Its coupling to the channel is

M(x) = ∫ψ(z)U(z−x)χ(z−x)dz.

With z = x+s, the factor exp(−κx) leaves the integral:

M(x) = exp(−κx) ψ(0)∫exp(−κs)U(s)χ(s)ds.

The remaining integral does not depend on depth, provided that the trap lies wholly inside the barrier. For a density g of channel states at the trap energy, the golden rule gives

1/τ = (2π/ħ)|M|²g,

and therefore

τ(x) = τ₀exp(2κx).

The factor 2 comes from squaring the amplitude. Setting τ(x+Δ) = 10τ(x) gives exp(2κΔ) = 10, hence Δ = ln10/(2κ). The prefactor τ₀ cancels: barrier height and mass fix the added depth, but not the absolute depth.

The coupling can be found without the golden rule. Two resonant levels at energy E, coupled by M, have the matrix

[E M; M E],

with eigenvalues E ± M, so their splitting is 2|M|. Two wells 0.65 nm wide, each with its level 3.2 eV below the barrier top, were diagonalized on a grid for m = 0.4 m₀. Half the splitting is 1.6192 meV at 1.0 nm separation and 0.0893 meV at 1.5 nm. The decay constant is

ln(1.6192/0.0893)/(0.5 nm) ≈ 5.80 nm⁻¹,

in agreement with κ = 5.796 nm⁻¹.

**3. Why the time is exponential, and what is neglected**

A one-dimensional half-space channel shows the size of the terms that the golden rule drops. Let the wave in the channel be the outgoing wave exp(−ipz), with p > 0. In the barrier write ψ = A exp(κz) + B exp(−κz). If the channel has the same effective mass as the oxide, continuity of ψ′/ψ at z = 0 gives

κ(A−B)/(A+B) = −ip,

so that

r = B/A = (κ+ip)/(κ−ip) = (κ+ip)²/(κ²+p²).

At real energy |r| = 1 and Im r = 2κp/(κ²+p²) > 0. At the near edge of the trap, z = x, the logarithmic derivative is

L = κ[1−r exp(−2κx)]/[1+r exp(−2κx)]
 = κ[1−2r exp(−2κx)] + O(exp(−4κx)).

Let G(E) be the logarithmic derivative at that edge of the solution that decays on the far side of the trap. The resonance condition is G(E) = L. An isolated trap has G(E₀) = κ(E₀). Expanding about E₀, with primes on G and κ denoting energy derivatives, gives

E−E₀ = −2κr exp(−2κx)/(G′−κ′).

The denominator is real and positive. To see this, differentiate the Schrödinger equation with respect to E and integrate from the trap edge to infinity:

G′ = (2m/ħ²)∫ψ²dz/ψ(x)² > 0,

while κ′ < 0 because the barrier seen by the electron shrinks as its energy rises. Since Im E = −ħ/(2τ),

1/τ = (4κ/ħ) Im r exp(−2κx)/(G′−κ′).

This is the same exponential, with relative corrections that vanish as exp(−2κx), apart from a possible factor proportional to x that comes from the energy dependence of κ. The asymptotic condition is therefore 2κx ≫ 1. A different channel mass changes r, and hence the prefactor, but not the exponent.

For a model trap 0.4 nm wide and a channel kinetic energy of 0.5 eV, the complex resonance energy was solved without this expansion. The lifetimes are 5.01×10⁻⁶ s at 2 nm and 0.543 s at 3 nm. Their ratio is about 1.08×10⁵, or 5.03 decades in one nanometre, which gives 0.1986 nm per decade. The formula gives the same value to the digits shown.

**4. First correction: a tilted barrier**

Now let φ(z) = φ−qFz, so that κ(z) = κ√(1−qFz/φ). Substitute ψ = A exp(−S) into ψ″ = κ(z)²ψ, where primes again mean derivatives with respect to z:

A″ − 2A′S′ − AS″ + A(S′)² = κ(z)²A.

The largest terms give S′ = κ(z). The next ones give

2A′κ(z) + Aκ′(z) = 0, hence A ∝ κ(z)^(−1/2).

The neglected A″ is small if κ changes little over one decay length. Thus

|ψ|² ∝ κ(z)⁻¹exp[−2∫₀ᶻκ(s)ds].

For a point-like trap whose own wave function is held fixed, the rate follows |ψ(x)|². Differentiating its logarithm, with κ′(x)/κ(x) = −qF/[2φ(x)], gives

d(ln τ)/dx = 2κ(x) − qF/[2φ(x)].

The local depth per decade is ln10 divided by this slope. Expanding for small F,

1/κ(x) ≈ (1/κ)[1+qFx/(2φ)],

and the second term of the slope contributes qF/(4κφ). The first of these corrections is the one stated in section 1. The second holds only for the fixed, point-like trap. A trap whose level stays aligned with the channel is bound less deeply as the barrier falls. Its wave function then changes with depth, which adds terms of the same order and can reverse the sign of this small correction. A nearly rectangular barrier therefore requires q|F|x ≪ 2φ.

At F = +1 MV/cm, qF = 0.1 eV/nm. At x = 2 nm the two corrections are

0.2/(2×3.2) = 0.031 and 0.1/(4×5.796×3.2) = 0.001.

They give 0.205 nm per decade. The Airy solution of the tilted barrier also gives 0.205 nm. Reversing the field gives 0.192 nm from the first-order law and 0.1925 nm from the Airy solution.

At +5 MV/cm the same expansion gives 0.231 nm, against 0.2425 nm from the Airy solution, so it is about 5% low. The value labelled "formula" in the numerical output keeps the full square root but omits the amplitude term; it is 0.2396 nm. Restoring that term gives 0.242 nm. All these Airy values describe the tenfold fall of |ψ|² in the barrier; the lifetime of a particular trap can differ by the small trap-dependent terms, which grow with the field.

The total depth involves the accumulated exponent rather than its local slope:

∫₀ˣκ(z)dz ≈ κx[1−qFx/(4φ)].

The correction to the average is half as large as the leading local one, because the barrier lowering qFz grows linearly from zero at the interface.

**5. Thermal activation**

Capture can displace the atoms around a trap. In a classical model with two equal parabolas, let the channel and trap energies be

RQ² and R(Q−1)² + D,

where R is the relaxation energy and D the trap minimum relative to the channel minimum. They cross at Q = (R+D)/(2R), so the capture barrier is

E_c = RQ² = (R+D)²/(4R).

Emission starts from the trap minimum and needs E_e = E_c−D. Apart from a slowly varying prefactor, each time acquires a factor exp(E/kT), where E is the relevant activation energy. If E is the same at all depths, this factor belongs to τ₀ and leaves Δ unchanged.

For R = 2.0 eV and D = 0, E_c = 0.50 eV. At 300 K the factor exp(E_c/kT) alone is a delay of 8.40 decades, or 8.40×0.1986 = 1.67 nm of depth. With the model trap's prefactor, τ₀ = 4.28×10⁻¹⁶ s, this factor alone would reduce the depth reached in 1 s from 3.05 nm to 1.38 nm. These absolute depths are illustrations, since τ₀ belongs to the chosen well and channel. Two further effects are left out. Only lattice positions close to the crossing allow a transition, which can lengthen the times by another decade or more. The classical model also assumes phonon energies small compared with kT; stiffer oxide vibrations allow nuclear tunnelling, which can shorten the times by a similar amount or more.

A field makes the activation energy depend on depth. For traps aligned with the channel at zero field, whatever their depth, D = −qFx. Near alignment,

dE_c/dx = −qF/2, dE_e/dx = +qF/2.

Adding this drift to the flat-barrier slope gives

1/Δ_c = 1/Δ − qF/(2kT ln10),
1/Δ_e = 1/Δ + qF/(2kT ln10).

At +1 MV/cm the added term is 0.84 decades per nanometre, against 5.03 from tunnelling. Capture then gives 0.238 nm per decade and emission 0.170 nm. These values use the slopes at D = 0; at 2 nm, where D = −0.2 eV, the slopes are −0.45qF and +0.55qF, which give 0.234 nm and 0.168 nm. In this model the thermal effect exceeds the 3% tilt correction. Apart from the slowly varying prefactor, its linear part cancels in the geometric mean of the capture and emission times, because (E_c+E_e)/2 = R/4 + D²/(4R).

**6. Worked estimate and a second oxide**

For the SiO₂ example,

Δ = 0.2247 nm/√(0.4×3.2) = 0.1986 nm,

or about 2 Å. A measurement from 1 µs to 1000 s spans nine decades and hence 9×0.1986 = 1.79 nm, if all the traps share the same τ₀, the barrier is flat, and even the shallowest trap satisfies κx ≫ 1. The last condition can fail: in the activated example of section 5, a time of 1 µs would correspond to a depth of only about 0.2 nm.

Since Δ ∝ (mφ)^(−1/2),

dΔ/Δ = −½(dφ/φ + dm/m).

Barriers of 2.9 to 3.5 eV combined with masses of 0.3 to 0.5 m₀ give 0.17 to 0.24 nm. The second decimal place is therefore already uncertain for a real oxide.

For rough HfO₂ values, φ = 2.0 eV and m = 0.2 m₀, the result is about 0.36 nm per decade. Nine decades then span about 3.2 nm. The lower barrier and the lighter mass both lengthen the decay.

**7. The model beside a real device**

The main example represents electrons in monolayer MoS₂ on SiO₂. Its barrier and mass are rough but typical, and 1 MV/cm is a moderate oxide field. The estimate is sensitive to the assumption of a common activation energy. A difference of 0.1 eV between two traps at 300 K changes their times by 1.7 decades, equivalent to 0.33 nm of depth. A measured time therefore does not identify a depth unless the activation energy is known.

The barrier dispersion matters too. In a symmetric two-band model with gap E_g,

(E−E_g/2)(E+E_g/2) = P²k².

Near the upper band edge this must equal a parabola of mass m, which requires P² = ħ²E_g/(2m). Setting k = iκ₂ and E = E_g/2−φ gives

κ₂² = (2m/ħ²)φ(1−φ/E_g).

For E_g = 9 eV, Δ rises to 0.247 nm, by 25%. This applies if 0.4 m₀ is the band-edge mass; a mass already fitted to tunnelling with the parabolic law should not be corrected again.

The image force has a smaller effect on the barrier at a depth of 1 nm. The attraction q²/[4πε(2z)²], integrated from x to infinity, lowers the barrier by q²/(16πεx). With relative optical permittivity 2.1 and a perfect metal in place of the channel, this is 0.171 eV at 1 nm and gives a local value of 0.204 nm. Its effect on the trap level can be larger. If the trap is neutral when empty, the captured electron is attracted to its own image, which lowers the level by q²/(16πεx), now with the static permittivity. For a relative value of 3.9 this is 0.092 eV at 1 nm, and it fades with depth. In the model of section 5, with no applied field, the resulting drift of the activation energies alone would give about 0.173 nm per decade for capture and 0.237 nm for emission at 1 nm. At 3 nm both are within 2% of the flat-barrier value. These numbers assume a perfect metal, whose image is an upper bound for a monolayer channel, especially an empty one. They also hold R fixed, although the image makes the relaxation energy depend on depth as well. The electrons also have some energy above the channel minimum. A field of 1 MV/cm in SiO₂, with static relative permittivity 3.9, corresponds to a channel density n = ε_sF/q ≈ 2.2×10¹² cm⁻², where ε_s is the static permittivity. For two valleys, two spins and a channel mass m_c = 0.5 m₀, the zero-temperature Fermi energy is πħ²n/(2m_c) ≈ 5.2 meV. This is well below the thermal energy, 25.9 meV, so at 300 K the electron gas is non-degenerate and the mean energy is close to kT. Even adding both energies to the electron energy gives only 0.200 nm, if scattering makes this in-plane energy available for tunnelling.

In-plane momentum could matter much more. A wave exp(iKX−κ_K z), with X along the interface, obeys the barrier equation if κ_K² = κ²+K². Electrons at the K valley of MoS₂ have K = 4π/(3a) ≈ 13 nm⁻¹, where a ≈ 0.32 nm is the lattice constant. If an isotropic parabolic barrier conserved all of it, Δ would fall to about 0.08 nm. This number only illustrates the trend: ħ²K²/(2m) is about 17 eV, far outside the range in which an effective mass describes the oxide. An amorphous oxide does not conserve in-plane momentum, and the main estimate assumes that scattering supplies the small-momentum path. Short-range scattering also supplies neighbouring momenta. If all of them are fed equally and their rates add, summing exp(−2κ_K x) over the plane multiplies the rate by a factor close to 1/x for κx ≫ 1. The local value at 2 nm then falls to about 0.190 nm, and it approaches 0.1986 nm as the depth grows.

Finally, the oxide must be thick enough for exchange with the gate to be negligible, and the prefactor must vary slowly: |d(ln τ₀)/dx| ≪ 2κ. The numerical output lists most of the values used here.

Computed results

```
Depth per decade at 1 eV and 1 m0: 0.2247 nm
SiO2 barrier (rough): 3.2 eV
SiO2 tunnelling mass (rough): 0.4 m0
SiO2 decay constant kappa: 5.796 1/nm
SiO2 depth per decade, formula: 0.1986 nm
SiO2 depth per decade, resonance: 0.1986 nm
SiO2 decades per nm: 5.03
Decades from 1 us to 1000 s: 9
SiO2 depth window for these: 1.79 nm
Lowest, barrier 3.5 eV mass 0.5 m0: 0.170 nm
Highest, barrier 2.9 eV mass 0.3 m0: 0.241 nm
HfO2 barrier (rough): 2.0 eV
HfO2 tunnelling mass (rough): 0.2 m0
HfO2 depth per decade, formula: 0.3553 nm
HfO2 depth per decade, resonance: 0.3553 nm
Two wells: matrix element at 1.0 nm: 1.6192 meV
Two wells: matrix element at 1.5 nm: 0.0893 meV
Two wells: decay of matrix element: 5.796 1/nm
Two wells: kappa at their level: 5.796 1/nm
Model trap: elastic time at 2 nm: 5.01e-06 s
Model trap: elastic time at 3 nm: 5.43e-01 s
Model trap: prefactor tau0: 4.28e-16 s
Depth reached in 1 s, elastic: 3.05 nm
Tilt +1 MV/cm at 2 nm, depth per decade: Airy 0.2054 nm, formula 0.2051 nm
Tilt -1 MV/cm at 2 nm, depth per decade: Airy 0.1925 nm, formula 0.1927 nm
Tilt +5 MV/cm at 2 nm, depth per decade: Airy 0.2425 nm, formula 0.2396 nm
Tilt -5 MV/cm at 2 nm, depth per decade: Airy 0.1726 nm, formula 0.1734 nm
Temperature: 300 K
Relaxation energy (rough): 2.0 eV
Activation energy at alignment: 0.50 eV
Activation delay: 8.40 decades
Activation depth shift: 1.67 nm
Depth reached in 1 s, activated: 1.38 nm
Capture activation drift, +1 MV/cm: -0.050 eV/nm
Emission activation drift, +1 MV/cm: 0.050 eV/nm
Depth per decade, capture drift only: 0.238 nm
Depth per decade, emission drift only: 0.170 nm
SiO2 band gap (rough): 9.0 eV
Depth per decade, two-band: 0.247 nm
Optical permittivity (rough): 2.1
Image lowering at 1 nm, metal bound: 0.171 eV
Depth per decade with that lowering: 0.2042 nm
Thermal energy: 25.9 meV
Channel density at 1 MV/cm: 2.16e+12 1/cm2
Fermi energy (mass 0.5 m0, 2 valleys): 5.2 meV
Depth per decade, both energies added: 0.1996 nm
MoS2 lattice constant (rough): 0.316 nm
K-valley wave number: 13.26 1/nm
Depth per decade, K conserved (bound): 0.080 nm
```
